# Why a minimum of the gradient norm need not be a saddle: verification in Python

```python
"""
Claim under test: a minimum of W = |grad V|^2 / 2 need not be a stationary
point of V.  V = x^3/3 + x has such a minimum at x = 0 and no stationary point.
General rule: grad W = H g, Hess W = H^2 + (g.grad)H, with g = grad V and
H = Hess V, so a false minimum has g != 0 and H g = 0.
Migration model (eV, nm), theta = 2 pi x / a:
  V = E/2 [(1 - cos theta) + b (1 - cos 3 theta)] + k/2 (y - s(x))^2,
  s(x) = h/2 (1 - cos theta); h = 0 is a straight path, h > 0 a bent one.
For 1/27 < b < 1/3 the straight path has a false minimum of W at x = a/4.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

# ---------- the cubic without stationary points ----------
X, Y, C = sp.symbols("x y c", real=True)
cubic = X**3 / 3 + X
norm2 = sp.diff(cubic, X)**2
assert sp.Poly(sp.diff(cubic, X), X).count_roots() == 0
assert sp.real_roots(sp.diff(norm2, X)) == [0]
assert sp.diff(norm2, X, 2).subs(X, 0) > 0
rng = np.random.default_rng(1)
cubic_norm2 = sp.lambdify(X, norm2)
ends = np.array([minimize(lambda z: cubic_norm2(z[0]), [s]).x[0]
                 for s in rng.uniform(-3, 3, 20)])
assert np.max(np.abs(ends)) < 1e-3
family_W = sp.diff(X**3 / 3 + C * X, X)**2 / 2
assert sp.simplify(sp.diff(family_W, X, 2).subs(X, 0) - 2 * C) == 0
print("Cubic: starts tried =", len(ends))
print(f"Cubic: largest |x| at the end = {np.max(np.abs(ends)):.1e}")
print(f"Cubic: |V'|^2 at x = 0 is {float(norm2.subs(X, 0)):.3f}")

# ---------- general derivatives of W, on a coupled test function ----------
test_V = sp.sin(X) * sp.exp(Y) + X**2 * Y
g_s = sp.Matrix([sp.diff(test_V, q) for q in (X, Y)])
H_s = sp.hessian(test_V, (X, Y))
W_s = (g_s.T * g_s)[0] / 2
grad_gap = sp.Matrix([sp.diff(W_s, q) for q in (X, Y)]) - H_s * g_s
along_g = g_s[0] * H_s.diff(X) + g_s[1] * H_s.diff(Y)
hess_gap = sp.hessian(W_s, (X, Y)) - H_s * H_s - along_g
point = {X: 0.7, Y: -0.4}
for gap in (grad_gap, hess_gap):
    assert max(abs(float(v)) for v in gap.subs(point)) < 1e-10

# ---------- migration model ----------
E, b, a, k, T = 2.0, 0.25, 0.2, 4000.0, 1300.0
h_bent = 0.05
mass = 16 * const.atomic_mass
kT = const.k * T / const.e
Hs = sp.symbols("h", real=True)
th = 2 * sp.pi * X / a
U_s = E / 2 * ((1 - sp.cos(th)) + b * (1 - sp.cos(3 * th)))
V_s = U_s + k / 2 * (Y - Hs / 2 * (1 - sp.cos(th)))**2
U = sp.lambdify(X, U_s, "numpy")
slope = sp.lambdify(X, sp.diff(U_s, X), "numpy")
V_f = sp.lambdify((X, Y, Hs), V_s, "numpy")
g_f = sp.lambdify((X, Y, Hs), [sp.diff(V_s, q) for q in (X, Y)], "numpy")
H_f = sp.lambdify((X, Y, Hs), sp.hessian(V_s, (X, Y)), "numpy")


def grad(r, h):
    return np.array(g_f(r[0], r[1], h), float)


def hess(r, h):
    return np.array(H_f(r[0], r[1], h), float)


def minimise_W(start, h):
    """BFGS on W, with lengths in 0.01 nm so that first steps are short."""
    unit = 0.01

    def value(z):
        g = grad(z * unit, h)
        return g @ g / 200

    def gradient(z):
        return hess(z * unit, h) @ grad(z * unit, h) * unit / 100

    res = minimize(value, np.array(start) / unit, jac=gradient,
                   method="BFGS", options={"gtol": 1e-7})
    return res.x * unit


def check_false_minimum(r, h):
    """H g = 0 with g != 0, and a positive definite Hessian of W."""
    g, H = grad(r, h), hess(r, h)
    size = np.linalg.norm(g)
    v, d = g / size, 1e-5
    assert size > 1.0
    assert np.linalg.norm(H @ v) / k < 1e-5
    dH = (hess(r + d * v, h) - hess(r - d * v, h)) / (2 * d)
    third = v @ dH @ v
    W_eigs = np.linalg.eigvalsh(H @ H + size * dH)
    assert third > 0 and W_eigs[0] > 0
    return size, third


false_pt = minimise_W([0.04, 0.005], 0.0)
residual, third = check_false_minimum(false_pt, 0.0)
residual_formula = np.pi * E / a * (1 - 3 * b)
third_formula = E / 2 * (2 * np.pi / a)**3 * (27 * b - 1)
assert np.allclose(false_pt, [a / 4, 0], atol=1e-5)
assert abs(residual / residual_formula - 1) < 1e-6
assert abs(third / third_formula - 1) < 1e-4

# only the wells and the top are stationary on the path
inside = np.linspace(0, a / 2, 20001)[1:-1]
assert np.all(slope(inside) > 0)
max_slope = np.max(slope(inside))


def W_curvature_mid(bb):
    """Second difference of W at theta = pi/2, from the energy alone."""
    def energy(t):
        return (1 - np.cos(t)) + bb * (1 - np.cos(3 * t))

    def W(t):
        return 0.5 * ((energy(t + 1e-4) - energy(t - 1e-4)) / 2e-4)**2

    t0, d = np.pi / 2, 1e-2
    return (W(t0 + d) - 2 * W(t0) + W(t0 - d)) / d**2


assert W_curvature_mid(0.03) < 0 < W_curvature_mid(0.04)
assert W_curvature_mid(0.34) < 0 < W_curvature_mid(0.33)

# ---------- basins of steepest descent on W ----------
n_start = 1000
x = (np.arange(n_start) + 0.5) * (a / 2) / n_start
d = 1e-6
for _ in range(6000):
    x = x - 5e-9 * (slope(x + d)**2 - slope(x - d)**2) / (4 * d)
shares = np.array([np.mean(np.abs(x - p) < 1e-4) for p in (0, a / 4, a / 2)])
edge = np.arccos(np.sqrt((3 - 1 / (9 * b)) / 4))
expected = np.array([edge, np.pi - 2 * edge, edge]) / np.pi
assert abs(shares.sum() - 1) < 1e-12
assert np.max(np.abs(shares - expected)) < 2.5 / n_start

# ---------- reversing the force along the lowest mode ----------
for start in ([0.01, 0.005], [a / 4, 0.005], [0.08, 0.005]):
    r = np.array(start)
    for step in range(5000):
        g = grad(r, 0.0)
        if np.linalg.norm(g) < 1e-6:
            break
        mode = np.linalg.eigh(hess(r, 0.0))[1][:, 0]
        r = r - 1e-4 * (g - 2 * (g @ mode) * mode)
    assert np.allclose(r, [a / 2, 0], atol=1e-7)
saddle = r
eig_well = np.linalg.eigvalsh(hess([0, 0], 0.0))
eig_false = np.linalg.eigvalsh(hess(false_pt, 0.0))
eig_saddle = np.linalg.eigvalsh(hess(saddle, 0.0))
assert np.all(eig_well > 0) and np.sum(eig_saddle < 0) == 1
barrier = V_f(*saddle, 0.0) - V_f(0, 0, 0.0)
false_barrier = V_f(*false_pt, 0.0) - V_f(0, 0, 0.0)
assert abs(barrier - E * (1 + b)) < 1e-9
assert abs(false_barrier - barrier / 2) < 1e-4

# ---------- hop rates, and why the false line overcounts ----------
omega = np.sqrt(eig_well[0] * const.e * 1e18 / mass)
rate = omega / (2 * np.pi) * np.exp(-barrier / kT)
false_rate = omega / (2 * np.pi) * np.exp(-false_barrier / kT)
overcount = false_rate / rate
# share of the thermal flux at the false line with energy to reach the top
v_min = np.sqrt(2 * (barrier - false_barrier) / kT)
passing = quad(lambda v: v * np.exp(-v * v / 2), v_min, v_min + 12,
               epsabs=0, epsrel=1e-10)[0]
all_flux = quad(lambda v: v * np.exp(-v * v / 2), 0, 20)[0]
assert abs(passing / all_flux * overcount - 1) < 1e-6

# ---------- neglected effects ----------
# bent path: closed form for the residual force at the false minimum
bent_pt = minimise_W([0.045, 0.02], h_bent)
bent_residual, _ = check_false_minimum(bent_pt, h_bent)
bend_slope = np.pi * h_bent / a
bent_formula = residual_formula / np.sqrt(1 + bend_slope**2)
assert abs(bent_residual / bent_formula - 1) < 1e-6
bent_energy = V_f(*bent_pt, h_bent)

# quantum well: levels in plane waves against the classical integral
hb2m = const.hbar**2 / (2 * mass) / const.e * 1e18


def quantum_Z(n_max):
    n = np.arange(-n_max, n_max + 1)
    ham = np.diag(hb2m * (2 * np.pi * n / a)**2 + E / 2 * (1 + b))
    for shift, amp in ((1, -E / 4), (3, -E * b / 4)):
        off = np.full(len(n) - shift, amp)
        ham += np.diag(off, shift) + np.diag(off, -shift)
    return np.sum(np.exp(-np.linalg.eigvalsh(ham) / kT))


grid = np.arange(4000) * a / 4000
well_length = a * np.mean(np.exp(-U(grid) / kT))
Z_classical = well_length * np.sqrt(kT / (4 * np.pi * hb2m))
Z_q = quantum_Z(120)
assert abs(quantum_Z(90) / Z_q - 1) < 1e-8
well_factor = Z_classical / Z_q
quantum = const.hbar * omega / const.e / kT
assert abs(well_factor - np.sinh(quantum / 2) / (quantum / 2)) < 0.015
# tunnelling through a parabolic top of the same curvature size
assert abs(eig_saddle[0] + eig_well[0]) < 1e-3
tunnel = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / quantum)),
              -40, 60, points=[0], limit=400)[0]
assert abs(tunnel - (quantum / 2) / np.sin(quantum / 2)) < 1e-6
anharmonic = np.sqrt(2 * np.pi * kT / eig_well[0]) / well_length
softening = np.sqrt(k / (k / 2))
soft_ratio = residual * (k / 2) / (a / 2) / k**2
host = np.exp(0.1 / kT)
assert soft_ratio < 0.1
assert max(host, softening, well_factor * tunnel, 1 / anharmonic) \
    < overcount / 1000

# ---------- printed numbers ----------
print(f"Model: E = {E:.2f} eV, b = {b:.2f}, hop length a = {a:.2f} nm")
print(f"Model: lateral stiffness k = {k:.0f} eV/nm^2")
print(f"Model: mass = {mass / const.atomic_mass:.0f} u, T = {T:.0f} K")
print(f"Thermal energy kT = {kT:.4f} eV")
print(f"False minimum of W: x = {false_pt[0]:.4f} nm")
print(f"Residual slope there = {residual:.3f} eV/nm")
print(f"Residual slope there = {residual / 10:.4f} eV/angstrom")
print(f"Steepest slope on the path = {max_slope:.2f} eV/nm")
print(f"Third derivative at false point = {third:.4e} eV/nm^3")
print(f"Path curvature at false point = {abs(eig_false[0]):.2f} eV/nm^2")
print(f"Basin edges: x = {edge * a / (2 * np.pi):.4f} nm and "
      f"{a / 2 - edge * a / (2 * np.pi):.4f} nm")
print(f"Share of starts ending in the well = {100 * shares[0]:.1f} %")
print(f"Share ending at the false point = {100 * shares[1]:.1f} %")
print(f"Share ending at the saddle = {100 * shares[2]:.1f} %")
print(f"True saddle: x = {saddle[0]:.4f} nm")
print(f"Well curvatures = {eig_well[0]:.1f}, {eig_well[1]:.1f} eV/nm^2")
print(f"Saddle curvatures = {eig_saddle[0]:.1f}, "
      f"{eig_saddle[1]:.1f} eV/nm^2")
print(f"True barrier = {barrier:.3f} eV")
print(f"False barrier = {false_barrier:.3f} eV")
print(f"Well frequency = {omega / (2 * np.pi) / 1e12:.2f} THz")
print(f"Hop rate, one direction, true barrier = {rate:.3e} 1/s")
print(f"Hop rate, one direction, false barrier = {false_rate:.3e} 1/s")
print(f"Overcount of hops = {overcount:.3e}")
print(f"Share of false-line flux that reaches the top = "
      f"{passing / all_flux:.3e}")
print(f"Bent path: sideways shift h = {h_bent:.3f} nm")
print(f"Bent path: false point x = {bent_pt[0]:.4f} nm, "
      f"y = {bent_pt[1]:.5f} nm")
print(f"Bent path: residual force = {bent_residual:.3f} eV/nm")
print(f"Bent path: energy at false point = {bent_energy:.4f} eV")
print(f"Quantum of the well / kT = {quantum:.3f}")
print(f"Rate factor, quantum levels in the well = {well_factor:.3f}")
print(f"Rate factor, tunnelling at the top = {tunnel:.3f}")
print(f"Rate factor, anharmonic well = {anharmonic:.3f}")
print(f"Rate factor, lateral spring halved at saddle = {softening:.3f}")
print(f"Softening term in Hess W relative to k^2 = {soft_ratio:.4f}")
print(f"Rate factor, barrier lower by 0.1 eV = {host:.2f}")
print("all tests passed")
```

Output:

```
Cubic: starts tried = 20
Cubic: largest |x| at the end = 1.2e-06
Cubic: |V'|^2 at x = 0 is 1.000
Model: E = 2.00 eV, b = 0.25, hop length a = 0.20 nm
Model: lateral stiffness k = 4000 eV/nm^2
Model: mass = 16 u, T = 1300 K
Thermal energy kT = 0.1120 eV
False minimum of W: x = 0.0500 nm
Residual slope there = 7.854 eV/nm
Residual slope there = 0.7854 eV/angstrom
Steepest slope on the path = 40.90 eV/nm
Third derivative at false point = 1.7829e+05 eV/nm^3
Path curvature at false point = 0.00 eV/nm^2
Basin edges: x = 0.0205 nm and 0.0795 nm
Share of starts ending in the well = 20.5 %
Share ending at the false point = 59.0 %
Share ending at the saddle = 20.5 %
True saddle: x = 0.1000 nm
Well curvatures = 3207.6, 4000.0 eV/nm^2
Saddle curvatures = -3207.6, 4000.0 eV/nm^2
True barrier = 2.500 eV
False barrier = 1.250 eV
Well frequency = 22.14 THz
Hop rate, one direction, true barrier = 4.500e+03 1/s
Hop rate, one direction, false barrier = 3.156e+08 1/s
Overcount of hops = 7.014e+04
Share of false-line flux that reaches the top = 1.426e-05
Bent path: sideways shift h = 0.050 nm
Bent path: false point x = 0.0500 nm, y = 0.02595 nm
Bent path: residual force = 6.177 eV/nm
Bent path: energy at false point = 1.2518 eV
Quantum of the well / kT = 0.817
Rate factor, quantum levels in the well = 1.025
Rate factor, tunnelling at the top = 1.028
Rate factor, anharmonic well = 0.969
Rate factor, lateral spring halved at saddle = 1.414
Softening term in Hess W relative to k^2 = 0.0098
Rate factor, barrier lower by 0.1 eV = 2.44
all tests passed
```
